# Choosing an Atomic Natural Orbital Contraction: Averaging, Truncation and Energy Error: verification in Python

```python
# Result under test: atomic natural orbitals (ANOs) are eigenvectors of the
# spherically and state-averaged one-particle density. If truncation discards
# occupation eta of an N-electron state, then
#     eta/N <= q <= eta   and   gap*q <= dE <= W*q/(1-q),
# q   = weight of configurations that use a discarded orbital,
# W   = mean of H-E in that discarded part of the wavefunction,
# gap = distance to the next level in the same symmetry sector,
# dE  = full-CI energy error caused by truncating the primitive basis.
# Example: Li atom, terms 2S and 2P with equal weights. Internal units: atomic.
from itertools import combinations
import numpy as np
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh
from scipy.constants import physical_constants
from pyscf import gto
from pyscf.fci import direct_spin1 as fci

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
NELEC = (2, 1)
N = sum(NELEC)

# even-tempered exponents 0.1*4**k in 1/angstrom^2
powers = {0: range(8), 1: range(5), 2: range(3, 5)}
expo = {l: [0.1 * 4.0**k for k in ks] for l, ks in powers.items()}
shells = [[l, [a * ANG**2, 1.0]] for l in expo for a in expo[l]]
mol = gto.M(atom="Li 0 0 0", basis={"Li": shells}, spin=1, verbose=0)
S = mol.intor("int1e_ovlp")
HCORE = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
ERI = mol.intor("int2e")
R2 = mol.intor("int1e_r2")
nprim = {l: len(expo[l]) for l in expo}
offset = {0: 0, 1: nprim[0], 2: nprim[0] + 3 * nprim[1]}
nao = S.shape[0]

# reflection parities (bit 1: x, bit 2: y, bit 4: z) of real harmonics
# in the order s; x,y,z; xy,yz,z2,xz,x2-y2
PARITY = {0: [0], 1: [1, 2, 4], 2: [3, 6, 0, 5, 0]}
SECTOR = {"2S": 0, "2Px": 1, "2Py": 2, "2Pz": 4}


def index(l, m):
    """Positions of all radial functions with angular component (l, m)."""
    return offset[l] + m + (2 * l + 1) * np.arange(nprim[l])


def radial_block(matrix, l):
    """Average of a one-particle matrix over the components m of l."""
    return sum(matrix[np.ix_(index(l, m), index(l, m))]
               for m in range(2 * l + 1)) / (2 * l + 1)


def expand(radial):
    """Radial coefficients -> full orbitals, parities and (l, i) labels."""
    columns, parity, label = [], [], []
    for l in radial:
        for i in range(radial[l].shape[1]):
            for m in range(2 * l + 1):
                column = np.zeros(nao)
                column[index(l, m)] = radial[l][:, i]
                columns.append(column)
                parity.append(PARITY[l][m])
                label.append((l, i))
    return np.array(columns).T, np.array(parity), label


def occupations(norb, n):
    """Occupied-orbital lists, ordered by the integer value of bit strings."""
    return np.array(sorted(combinations(range(norb), n),
                           key=lambda t: t[::-1]))


def solve(radial, sector):
    """Full CI in one reflection-symmetry sector of the given orbitals."""
    C, parity, label = expand(radial)
    norb = C.shape[1]
    h = np.ascontiguousarray(C.T @ HCORE @ C)
    g = np.ascontiguousarray(np.einsum("pqrs,pi,qj,rk,sl->ijkl",
                                       ERI, C, C, C, C, optimize=True))
    occ_a, occ_b = occupations(norb, 2), occupations(norb, 1)
    par_a = np.bitwise_xor.reduce(parity[occ_a], axis=1)
    par_b = np.bitwise_xor.reduce(parity[occ_b], axis=1)
    allowed = ((par_a[:, None] ^ par_b[None, :]) == sector).ravel()
    diagonal = np.asarray(fci.make_hdiag(h, g, norb, NELEC)).ravel()
    # the penalty only steers the choice of determinants into the sector
    address, H = fci.pspace(h, g, norb, NELEC, diagonal + 1e6 * (~allowed),
                            int(allowed.sum()))
    assert allowed[address].all() and len(address) == allowed.sum()
    if len(address) < 500:
        e, v = eigh(H)
    else:  # shift below the spectrum: nearest levels are the lowest ones
        start = np.random.default_rng(1).normal(size=len(address))
        e, v = eigsh(H, k=2, sigma=-8.0, which="LM", v0=start)
        order = np.argsort(e)
        e, v = e[order], v[:, order]
    ci = np.zeros(allowed.size)
    ci[address] = v[:, 0]
    ci = ci.reshape(len(occ_a), len(occ_b))
    return dict(e=e, ci=ci, H=H, address=address, C=C, label=label, h=h, g=g,
                norb=norb, occ_a=occ_a, occ_b=occ_b)


def density(state):
    return fci.make_rdm1(state["ci"], state["norb"], NELEC)


# correlated states in orthonormalised primitives
S_rad = {l: radial_block(S, l) for l in expo}
ortho = {}
for l in expo:
    s, u = eigh(S_rad[l])
    ortho[l] = u / np.sqrt(s) @ u.T
energy, dens = {}, {}
for name, sector in SECTOR.items():
    st = solve(ortho, sector)
    energy[name] = st["e"][0]
    dens[name] = st["C"] @ density(st) @ st["C"].T
    if name == "2Pz":  # eigenvector test with an independent H*vector code
        h2 = fci.absorb_h1e(st["h"], st["g"], st["norb"], NELEC, 0.5)
        Hc = fci.contract_2e(h2, st["ci"], st["norb"], NELEC)
        residual = np.abs(Hc - st["e"][0] * st["ci"]).max()
        assert residual < 1e-6
    dimension = len(st["address"])
    del st
assert abs(energy["2Px"] - energy["2Pz"]) < 1e-8
assert abs(energy["2Py"] - energy["2Pz"]) < 1e-8

# average over the three components of 2P = m-average of one component
D_components = (dens["2Px"] + dens["2Py"] + dens["2Pz"]) / 3
D_spherical = np.zeros_like(S)
for l in expo:
    for m in range(2 * l + 1):
        D_spherical[np.ix_(index(l, m), index(l, m))] = radial_block(
            dens["2Pz"], l)
sph_error = np.abs(D_components - D_spherical).max()
assert sph_error < 1e-6
p_count = [np.sum(dens["2Pz"][np.ix_(index(1, m), index(1, m))] * S_rad[1])
           for m in range(3)]


def natural_orbitals(D):
    """Solve S D S c = n S c for each l, most occupied orbital first."""
    n, c = {}, {}
    for l in expo:
        val, vec = eigh(S_rad[l] @ radial_block(D, l) @ S_rad[l], S_rad[l])
        n[l], c[l] = val[::-1], vec[:, ::-1]
    return n, c


D_mean = 0.5 * (dens["2S"] + dens["2Pz"])
occ, ano = natural_orbitals(D_mean)
only_S = natural_orbitals(dens["2S"])[1]
only_P = natural_orbitals(dens["2Pz"])[1]
assert abs(sum((2 * l + 1) * occ[l].sum() for l in occ) - N) < 1e-8


def lost(D, c, size):
    """Occupation of D outside the first size[l] radial functions c[l]."""
    kept = 0.0
    for l in expo:
        k = c[l][:, :size[l]]
        kept += (2 * l + 1) * np.trace(
            k.T @ S_rad[l] @ radial_block(D, l) @ S_rad[l] @ k)
    return N - kept


# the same states again, now in the complete set of ANOs
full = {"2S": solve(ano, 0), "2P": solve(ano, 4)}
assert abs(full["2S"]["e"][0] - energy["2S"]) < 1e-8
assert abs(full["2P"]["e"][0] - energy["2Pz"]) < 1e-8
rdm = {k: density(full[k]) for k in full}
for l in expo:
    block = radial_block(0.5 * (rdm["2S"] + rdm["2P"]), l)
    assert np.abs(block - np.diag(occ[l])).max() < 1e-7

print("Li, full CI, primitives 8s5p2d, orbitals:", nao)
for l in expo:
    print(f"{'spd'[l]} exponents (1/angstrom^2):",
          " ".join(f"{a:.4g}" for a in expo[l]))
print("weights of 2S and 2P: 0.5 0.5; determinants in 2Pz sector:", dimension)
for k in full:
    e = full[k]["e"]
    print(f"{k}: E = {e[0]*EV:.4f} eV, gap in sector = "
          f"{(e[1]-e[0])*EV:.4f} eV")
print(f"2P-2S excitation, primitives: "
      f"{(energy['2Pz']-energy['2S'])*EV:.5f} eV")
print("2Pz component, electrons in p_x, p_y, p_z:",
      " ".join(f"{x:.5f}" for x in p_count))
print(f"largest spherical-average mismatch: {sph_error:.1e}")
for l in expo:
    print(f"{'spd'[l]} ANO occupations per orbital:",
          " ".join(f"{x:.2e}" for x in occ[l]))
for l in expo:
    rms = [np.sqrt(c @ radial_block(R2, l) @ c) * ANG for c in ano[l].T[:3]]
    print(f"{'spd'[l]} ANO rms radii, first {len(rms)} (angstrom):",
          " ".join(f"{x:.3f}" for x in rms))

ratios = []
for size in [(2, 1, 0), (3, 2, 0), (3, 2, 1), (4, 3, 1), (4, 3, 2), (5, 4, 2)]:
    tag = "[" + "".join(f"{k}{a}" for k, a in zip(size, "spd") if k) + "]"
    small = {l: ano[l][:, :size[l]] for l in expo}
    eta, dE, W, gap, e_small = {}, {}, {}, {}, {}
    for k, sector in (("2S", 0), ("2P", 4)):
        f = full[k]
        E = f["e"][0]
        keep = np.array([i < size[l] for l, i in f["label"]])
        eta[k] = np.diag(rdm[k])[~keep].sum()
        inside = np.outer(keep[f["occ_a"]].all(axis=1),
                          keep[f["occ_b"]].all(axis=1)).ravel()[f["address"]]
        c = f["ci"].ravel()[f["address"]]
        out, kept = c * ~inside, c * inside
        q = out @ out
        W[k] = out @ (f["H"] @ out) / q - E
        trial = kept @ (f["H"] @ kept) / (kept @ kept) - E
        upper = q * W[k] / (1 - q)
        assert abs(trial - upper) < 1e-8
        gap[k] = f["e"][1] - E
        e_small[k] = solve(small, sector)["e"][0]  # contracted integrals
        dE[k] = e_small[k] - E
        assert eta[k] / N <= q + 1e-12 and q <= eta[k] + 1e-12
        assert gap[k] * q <= dE[k] + 1e-9 and dE[k] <= upper + 1e-9
        print(f"{tag} {k}: eta={eta[k]:.3e} q={q:.3e} W={W[k]*EV:.1f} eV "
              f"dE={dE[k]*EV:.5f} eV bounds {gap[k]*q*EV:.2e}, "
              f"{upper*EV:.5f} eV")
    eta_mean = sum((2 * l + 1) * occ[l][size[l]:].sum() for l in expo)
    dE_mean = 0.5 * (dE["2S"] + dE["2P"])
    assert abs(0.5 * (eta["2S"] + eta["2P"]) - eta_mean) < 1e-8
    assert max(eta.values()) <= 2 * eta_mean + 1e-8
    low = min(gap.values()) * eta_mean / N
    high = max(W.values()) * eta_mean / (1 - max(eta.values()))
    assert low <= dE_mean + 1e-9 and dE_mean <= high + 1e-9
    # orbitals of one term alone never discard less averaged occupation
    for other in (only_S, only_P):
        assert lost(D_mean, other, size) >= eta_mean - 1e-9
    ratios.append(dE_mean / eta_mean)
    print(f"{tag} mean: eta={eta_mean:.3e} dE={dE_mean*EV:.5f} eV "
          f"= {dE_mean*1e3:.4f} mhartree, dE/eta={ratios[-1]*EV:.1f} eV, "
          f"excitation={(e_small['2P']-e_small['2S'])*EV:.5f} eV")
    if size == (2, 1, 0):
        biased = {l: only_S[l][:, :size[l]] for l in expo}
        bad = solve(biased, 4)["e"][0] - energy["2Pz"]
        bad_eta = lost(dens["2Pz"], only_S, size)
        assert bad > 3 * dE["2P"]
        print(f"{tag} from 2S alone, used for 2P: eta={bad_eta:.4f} "
              f"dE={bad*EV:.3f} eV")

# the energy per discarded electron is not a constant
assert max(ratios) / min(ratios) > 1.25
print(f"dE/eta, largest over smallest: {max(ratios)/min(ratios):.2f}")
print("OK")
```

Running it gives:

```
Li, full CI, primitives 8s5p2d, orbitals: 33
s exponents (1/angstrom^2): 0.1 0.4 1.6 6.4 25.6 102.4 409.6 1638
p exponents (1/angstrom^2): 0.1 0.4 1.6 6.4 25.6
d exponents (1/angstrom^2): 6.4 25.6
weights of 2S and 2P: 0.5 0.5; determinants in 2Pz sector: 2365
2S: E = -203.2645 eV, gap in sector = 5.2469 eV
2P: E = -201.4147 eV, gap in sector = 3.5624 eV
2P-2S excitation, primitives: 1.84979 eV
2Pz component, electrons in p_x, p_y, p_z: 0.00121 0.00121 1.00115
largest spherical-average mismatch: 2.2e-14
s ANO occupations per orbital: 1.99e+00 5.00e-01 2.53e-03 7.19e-05 7.28e-06 2.76e-06 5.43e-08 3.74e-10
p ANO occupations per orbital: 1.67e-01 1.20e-03 8.14e-05 2.37e-05 4.35e-06
d ANO occupations per orbital: 3.63e-05 4.73e-06
s ANO rms radii, first 3 (angstrom): 0.356 2.299 0.785
p ANO rms radii, first 3 (angstrom): 2.796 0.570 1.337
d ANO rms radii, first 2 (angstrom): 0.422 0.443
[2s1p] 2S: eta=6.932e-03 q=3.663e-03 W=314.3 eV dE=1.15552 eV bounds 1.92e-02, 1.15555 eV
[2s1p] 2P: eta=6.594e-03 q=3.483e-03 W=324.7 eV dE=1.13467 eV bounds 1.24e-02, 1.13475 eV
[2s1p] mean: eta=6.763e-03 dE=1.14509 eV = 42.0813 mhartree, dE/eta=169.3 eV, excitation=1.82895 eV
[2s1p] from 2S alone, used for 2P: eta=0.9774 dE=99.643 eV
[3s2p] 2S: eta=7.212e-04 q=4.825e-04 W=404.2 eV dE=0.18827 eV bounds 2.53e-03, 0.19515 eV
[3s2p] 2P: eta=5.099e-04 q=3.111e-04 W=561.0 eV dE=0.16994 eV bounds 1.11e-03, 0.17457 eV
[3s2p] mean: eta=6.155e-04 dE=0.17910 eV = 6.5820 mhartree, dE/eta=291.0 eV, excitation=1.83146 eV
[3s2p1d] 2S: eta=5.511e-04 q=3.982e-04 W=350.7 eV dE=0.13307 eV bounds 2.09e-03, 0.13970 eV
[3s2p1d] 2P: eta=3.169e-04 q=2.045e-04 W=567.4 eV dE=0.11087 eV bounds 7.29e-04, 0.11608 eV
[3s2p1d] mean: eta=4.340e-04 dE=0.12197 eV = 4.4823 mhartree, dE/eta=281.1 eV, excitation=1.82759 eV
[4s3p1d] 2S: eta=1.494e-04 q=1.240e-04 W=525.7 eV dE=0.05585 eV bounds 6.51e-04, 0.06519 eV
[4s3p1d] 2P: eta=8.627e-05 q=6.262e-05 W=825.2 eV dE=0.04708 eV bounds 2.23e-04, 0.05167 eV
[4s3p1d] mean: eta=1.178e-04 dE=0.05147 eV = 1.8915 mhartree, dE/eta=436.8 eV, excitation=1.84103 eV
[4s3p2d] 2S: eta=1.285e-04 q=1.129e-04 W=455.1 eV dE=0.04237 eV bounds 5.92e-04, 0.05137 eV
[4s3p2d] 2P: eta=5.986e-05 q=4.614e-05 W=751.5 eV dE=0.03117 eV bounds 1.64e-04, 0.03467 eV
[4s3p2d] mean: eta=9.417e-05 dE=0.03677 eV = 1.3513 mhartree, dE/eta=390.4 eV, excitation=1.83860 eV
[5s4p2d] 2S: eta=2.322e-05 q=2.206e-05 W=362.2 eV dE=0.00659 eV bounds 1.16e-04, 0.00799 eV
[5s4p2d] 2P: eta=8.471e-06 q=7.342e-06 W=888.5 eV dE=0.00524 eV bounds 2.62e-05, 0.00652 eV
[5s4p2d] mean: eta=1.585e-05 dE=0.00592 eV = 0.2174 mhartree, dE/eta=373.3 eV, excitation=1.84844 eV
dE/eta, largest over smallest: 2.58
OK
```
